# What a sloping 1/C² plot says about a ferroelectric film: a numerical check

```python
# Result under test: in a fully depleted ferroelectric film the slope
# S = d(1/C^2)/dV equals 12*beta*d*Dm, whatever the fixed donor charge.
# Read as a depletion slope, a donor-free film at V=0 seems to hold
# N_app = P0/(3*q*d) donors. A truly moving depletion edge instead gives
# S = 2/(q*N*eps), with eps taken at the blocking electrode.
# Symbols: E = alpha*D + beta*D^3 (field, displacement); P0: D at E=0;
# d: thickness; Dm: mean D; C: capacitance per area; q: elementary charge;
# N: donor density; eps_s: permittivity at E=0. SI units inside.
from types import SimpleNamespace
import numpy as np
from scipy.optimize import brentq
from scipy import constants as sc

q, eps0, kB = sc.e, sc.epsilon_0, sc.k
P0, eps_rel, d = 0.20, 30.0, 10e-9
eps_s = eps_rel * eps0
beta = 1 / (2 * eps_s * P0**2)
alpha = -beta * P0**2
nodes, weights = np.polynomial.legendre.leggauss(10)
nodes, weights = (nodes + 1) / 2, weights / 2


def field(D, a=alpha, b=beta):
    return a * D + b * D**3


def make_film(N=0.0, thick=d, a=alpha, b=beta, inv_ci=0.0,
              profile="uniform", low=0.6 * P0, high=2 * P0):
    x = nodes * thick
    offset = q * N * x if profile == "uniform" else q * N * x**2 / thick
    return SimpleNamespace(d=thick, a=a, b=b, inv_ci=inv_ci, offset=offset,
                           mean=weights @ offset, low=low, high=high)


def electrode_D(V, f):
    def excess(D0):
        drop = f.d * (weights @ field(D0 + f.offset, f.a, f.b))
        return drop + D0 * f.inv_ci - V
    return brentq(excess, f.low - f.mean, f.high - f.mean,
                  xtol=1e-16, rtol=1e-14)


def mean_D(V, f):
    return electrode_D(V, f) + f.mean


def capacitance(V, f, h=1e-3):
    return (electrode_D(V + h, f) - electrode_D(V - h, f)) / (2 * h)


def ms_slope(V, f, h=1e-2):
    return (capacitance(V + h, f)**-2 - capacitance(V - h, f)**-2) / (2 * h)


def apparent_N(slope, eps=eps_s):
    return 2 / (q * eps * slope)


# Fully depleted films: numerical Poisson solution against closed forms.
for N in (0.0, 1e24, 1e25):
    f = make_film(N)
    s = q * N * d
    for V in (0.0, 1.0, 2.0):
        Dm = mean_D(V, f)
        inverse_C = d * (alpha + 3 * beta * (Dm**2 + s**2 / 12))
        V_formula = d * (alpha*Dm + beta*(Dm**3 + Dm*s**2/4))
        assert abs(V_formula - V) < 1e-9
        assert abs(capacitance(V, f) * inverse_C - 1) < 1e-5
        assert abs(ms_slope(V, f) / (12 * beta * d * Dm) - 1) < 2e-4
    assert abs(mean_D(0, f) / np.sqrt(P0**2 - s**2 / 4) - 1) < 1e-9
uneven = make_film(1e25, profile="cathode")
assert abs(ms_slope(1, uneven) / (12*beta*d*mean_D(1, uneven)) - 1) < 2e-4

# Constant permittivity removes the slope even with donors present.
linear = make_film(1e25, a=1 / eps_s, b=0.0, low=-1.0, high=1.0)
C_linear = [capacitance(V, linear) for V in (0.0, 1.0, 2.0)]
assert np.ptp(C_linear) / C_linear[0] < 1e-8

empty = make_film()
S0 = ms_slope(0, empty)
N0 = apparent_N(S0)
V_false = capacitance(0, empty)**-2 / S0
assert abs(N0 / (P0 / (3 * q * d)) - 1) < 2e-4
assert abs(V_false / (P0 * d / (6 * eps_s)) - 1) < 2e-4
volts = np.linspace(0, 2, 21)
inv_sq = np.array([capacitance(V, empty)**-2 for V in volts])
fit = np.polyfit(volts, inv_sq, 1)
R2 = 1 - np.var(inv_sq - np.polyval(fit, volts)) / np.var(inv_sq)
assert R2 > 0.99
assert eps_s / capacitance(2, empty) > d

print(f"P0 = {P0*100:.1f} uC/cm2; d = {d*1e9:.1f} nm")
print(f"relative permittivity at E=0 = {eps_rel:.1f}")
print(f"alpha = {alpha:.4e} m/F; beta = {beta:.4e} m^5/(F C^2)")
D_grid = np.linspace(0, P0, 20001)
print(f"intrinsic coercive field = {-field(D_grid).min()/1e8:.3f} MV/cm")
print("Donor-free film:")
for V in (0.0, 1.0, 2.0):
    C = capacitance(V, empty)
    print(f"V={V:.1f} V: D={mean_D(V, empty)*100:.3f} uC/cm2, "
          f"C={C*100:.4f} uF/cm2")
    print(f"  1/C^2={1e-4/C**2:.5f} cm4/uF2, eps_r={C*d/eps0:.2f}, "
          f"eps_s/C={eps_s/C*1e9:.2f} nm")
    print(f"  slope={ms_slope(V, empty)*1e-4:.5f} cm4/(uF2 V), "
          f"N_app={apparent_N(ms_slope(V, empty))/1e6:.3e} cm-3")
print(f"false built-in voltage, tangent at 0 V = {V_false:.3f} V")
print(f"line fit 0 to 2 V: R^2 = {R2:.5f}")
print(f"  fitted N_app = {apparent_N(fit[0])/1e6:.3e} cm-3")
print(f"  fitted false built-in voltage = {fit[1]/fit[0]:.3f} V")

print("Apparent density against true density, 10 nm, fully depleted:")
for N in (0.0, 1e23, 1e24, 1e25):
    f = make_film(N)
    print(f"N={N/1e6:.1e} cm-3: N_app(0 V)="
          f"{apparent_N(ms_slope(0, f))/1e6:.4e}, "
          f"N_app(1 V)={apparent_N(ms_slope(1, f))/1e6:.4e} cm-3")
doped = make_film(1e25)
inv_sq_doped = np.array([capacitance(V, doped)**-2 for V in volts])
shift = np.max(np.abs(inv_sq_doped - inv_sq)) / np.ptp(inv_sq)
assert shift < 0.01
print(f"largest 1/C^2 shift by 1e19 cm-3 donors = {100*shift:.3f} % of rise")
print("Apparent density against thickness, no donors, 0 V:")
for thick in (5e-9, 10e-9, 20e-9):
    N_thick = apparent_N(ms_slope(0, make_film(thick=thick)))
    assert abs(N_thick * thick / (N0 * d) - 1) < 5e-4
    print(f"d={thick*1e9:.0f} nm: N_app={N_thick/1e6:.3e} cm-3")

# Partial depletion: the edge is found from the integrated field.
N_part, d_part, bending = 5e25, 20e-9, 1.0


def depletion_width(psi):
    def excess(w):
        return w * (weights @ field(P0 + q * N_part * w * nodes)) - psi
    return brentq(excess, 1e-12, d_part, xtol=1e-20, rtol=1e-14)


def partial_C(psi, h=1e-3):
    return q*N_part*(depletion_width(psi+h)-depletion_width(psi-h))/(2*h)


h = 1e-2
S_part = (partial_C(bending+h)**-2 - partial_C(bending-h)**-2) / (2*h)
width = depletion_width(bending)
D_surface = P0 + q * N_part * width
eps_surface = 1 / (alpha + 3 * beta * D_surface**2)
assert width < d_part
assert abs(partial_C(bending)*field(D_surface)/(q*N_part) - 1) < 1e-5
assert abs(apparent_N(S_part, eps_surface) / N_part - 1) < 2e-4
assert apparent_N(S_part) < N0
debye = np.sqrt(eps_s * kB * 300 / (q**2 * N_part))
print(f"Partly depleted film: d={d_part*1e9:.0f} nm, "
      f"N={N_part/1e6:.1e} cm-3, bending={bending:.1f} V")
print(f"  width={width*1e9:.2f} nm, classical Debye length={debye*1e9:.2f} nm")
print(f"  electrode field={field(D_surface)/1e8:.3f} MV/cm, "
      f"eps_r there={eps_surface/eps0:.2f}")
print(f"  N read with eps_s={apparent_N(S_part)/1e6:.3e} cm-3")
print(f"  N read with electrode eps="
      f"{apparent_N(S_part, eps_surface)/1e6:.3e} cm-3")

# Neglected effects, with rough typical barrier and material values.
barrier, mass, eps_opt, depth = 2.0, 0.2, 4.0, 1.0
breakdown, T_use, T_curie = 4e8, 358.0, 700.0
screening = 0.02e-9
E_max = field(electrode_D(2, doped) + q * 1e25 * d)
phi = barrier * q
J_tunnel = (q**3 * E_max**2 / (8*np.pi*sc.h*phi*mass)
            * np.exp(-4*np.sqrt(2*mass*sc.m_e)*phi**1.5
                     / (3*sc.hbar*q*E_max)))
lowering = np.sqrt(q * E_max / (4 * np.pi * eps_opt * eps0))
richardson = 4*np.pi*q*mass*sc.m_e*kB**2/sc.h**3
J_thermal = richardson*T_use**2*np.exp(-q*(barrier-lowering)/(kB*T_use))
J_probe = 2 * np.pi * 1e5 * capacitance(2, empty) * 0.05
assert E_max < breakdown
assert max(J_tunnel, J_thermal) < 1e-3 * J_probe
x = np.linspace(0, d, 2001)
E_zero = field(electrode_D(0, doped) + q * 1e25 * x)
potential = -np.concatenate(
    ([0], np.cumsum((E_zero[1:] + E_zero[:-1]) / 2 * np.diff(x))))
dip = potential.max()
level = barrier - dip - depth
filling = 1 / (1 + 0.5 * np.exp(q * level / (kB * 300)))
assert filling < 1e-6
screened = make_film(inv_ci=screening / eps0)
S_screened = ms_slope(0, screened)
assert abs(S_screened/(12*beta*d*mean_D(0, screened)) - 1) < 2e-4
a_hot = alpha * (T_curie - T_use) / (T_curie - 300)
P_hot = np.sqrt(-a_hot / beta)
hot = make_film(a=a_hot, low=0.6 * P_hot, high=2 * P_hot)
N_hot = apparent_N(ms_slope(0, hot), -1 / (2 * a_hot))
print("Neglected effects (rough inputs):")
print(f"barrier={barrier:.1f} eV, mass={mass:.1f} m_e, "
      f"optical eps_r={eps_opt:.1f}, donor depth={depth:.1f} eV")
print(f"peak field at 2 V, 1e19 cm-3={E_max/1e8:.2f} MV/cm; "
      f"breakdown={breakdown/1e8:.1f} MV/cm")
print(f"tunnel current={J_tunnel*1e-4:.1e} A/cm2")
print(f"thermionic current at {T_use:.0f} K={J_thermal*1e-4:.1e} A/cm2")
print(f"probe current, 100 kHz and 50 mV={J_probe*1e-4:.2e} A/cm2")
print(f"band dip at 0 V, 1e19 cm-3={dip:.3f} V; "
      f"donor filling={filling:.1e}")
print(f"screening length/eps_r={screening*1e9:.2f} nm; "
      f"drop at D=P0: {P0*screening/eps0:.3f} V")
print(f"  N_app change at 0 V={100*(apparent_N(S_screened)/N0-1):.1f} %")
print(f"warming 300 to {T_use:.0f} K (Curie {T_curie:.0f} K): "
      f"N_app change={100*(N_hot/N0-1):.1f} %")
print("all assertions hold")
```

It prints:

```
P0 = 20.0 uC/cm2; d = 10.0 nm
relative permittivity at E=0 = 30.0
alpha = -1.8823e+09 m/F; beta = 4.7059e+10 m^5/(F C^2)
intrinsic coercive field = 1.449 MV/cm
Donor-free film:
V=0.0 V: D=20.000 uC/cm2, C=2.6563 uF/cm2
  1/C^2=0.14173 cm4/uF2, eps_r=30.00, eps_s/C=10.00 nm
  slope=0.11294 cm4/(uF2 V), N_app=4.161e+19 cm-3
V=1.0 V: D=22.259 uC/cm2, C=1.9560 uF/cm2
  1/C^2=0.26137 cm4/uF2, eps_r=22.09, eps_s/C=13.58 nm
  slope=0.12570 cm4/(uF2 V), N_app=3.739e+19 cm-3
V=2.0 V: D=24.020 uC/cm2, C=1.5968 uF/cm2
  1/C^2=0.39221 cm4/uF2, eps_r=18.03, eps_s/C=16.64 nm
  slope=0.13564 cm4/(uF2 V), N_app=3.465e+19 cm-3
false built-in voltage, tangent at 0 V = 1.255 V
line fit 0 to 2 V: R^2 = 0.99942
  fitted N_app = 3.748e+19 cm-3
  fitted false built-in voltage = 1.101 V
Apparent density against true density, 10 nm, fully depleted:
N=0.0e+00 cm-3: N_app(0 V)=4.1610e+19, N_app(1 V)=3.7387e+19 cm-3
N=1.0e+17 cm-3: N_app(0 V)=4.1610e+19, N_app(1 V)=3.7387e+19 cm-3
N=1.0e+18 cm-3: N_app(0 V)=4.1610e+19, N_app(1 V)=3.7387e+19 cm-3
N=1.0e+19 cm-3: N_app(0 V)=4.1644e+19, N_app(1 V)=3.7409e+19 cm-3
largest 1/C^2 shift by 1e19 cm-3 donors = 0.242 % of rise
Apparent density against thickness, no donors, 0 V:
d=5 nm: N_app=8.322e+19 cm-3
d=10 nm: N_app=4.161e+19 cm-3
d=20 nm: N_app=2.081e+19 cm-3
Partly depleted film: d=20 nm, N=5.0e+19 cm-3, bending=1.0 V
  width=7.13 nm, classical Debye length=0.93 nm
  electrode field=3.157 MV/cm, eps_r there=15.16
  N read with eps_s=2.527e+19 cm-3
  N read with electrode eps=5.000e+19 cm-3
Neglected effects (rough inputs):
barrier=2.0 eV, mass=0.2 m_e, optical eps_r=4.0, donor depth=1.0 eV
peak field at 2 V, 1e19 cm-3=2.52 MV/cm; breakdown=4.0 MV/cm
tunnel current=3.0e-08 A/cm2
thermionic current at 358 K=3.7e-18 A/cm2
probe current, 100 kHz and 50 mV=5.02e-02 A/cm2
band dip at 0 V, 1e19 cm-3=0.075 V; donor filling=5.8e-16
screening length/eps_r=0.02 nm; drop at D=P0: 0.452 V
  N_app change at 0 V=6.6 %
warming 300 to 358 K (Curie 700 K): N_app change=-7.5 %
all assertions hold
```
